# Aluminium Exhaustion Times of an Alumina-Forming Wire and Foil: a numerical check

```python
"""
Result under test: a long wire of diameter d spends its usable aluminium in
one quarter of the time of a wide foil of thickness d, if the alumina scale
thickness X obeys X^2 = K t and aluminium is uniform in the metal.
Symbols: q = usable aluminium mass per initial metal volume,
c = aluminium mass per oxide volume, eps = q/c, V/S = volume over surface,
beta = fraction of metal volume lost, D = aluminium diffusivity in the metal.
Lengths in micrometres, times in hours, densities in g/cm^3.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

# Rough typical inputs for an iron-chromium-aluminium alloy
size = 50.0
temperature = 1373.0
K = 0.04
D = 360.0
alloy_density = 7.2
oxide_density = 3.97
w_start, w_end, w_chromium = 0.05, 0.01, 0.20
mass_al, mass_o, mass_cr, mass_fe = 26.982, 15.999, 51.996, 55.845
activation_ev = 4.0
hotter_by = 10.0
foil_width = 5000.0
wire_length = 50000.0
slow_exponent = 0.4
slow_factor = 50.0

q = alloy_density * (w_start - w_end) / (1 - w_end)
c = oxide_density * 2 * mass_al / (2 * mass_al + 3 * mass_o)
eps = q / c
left = (alloy_density * w_start - q) / (alloy_density - q)
assert abs(left - w_end) < 1e-12


def polygon_measures(x, y):
    """Area and perimeter of a closed polygon from its corners."""
    xn, yn = np.roll(x, -1), np.roll(y, -1)
    area = 0.5 * abs(np.sum(x * yn - xn * y))
    return area, np.sum(np.hypot(xn - x, yn - y))


def circle(diameter):
    angle = np.linspace(0, 2 * np.pi, 20000, endpoint=False)
    return polygon_measures(diameter / 2 * np.cos(angle),
                            diameter / 2 * np.sin(angle))


def rectangle(width, thickness):
    return polygon_measures(np.array([0, width, width, 0.0]),
                            np.array([0, 0, thickness, thickness]))


def lifetime(metal, surface, power=2.0, rate=K):
    """Integrate growth with X^power = rate*t until usable Al is spent."""
    def growth(t, x):
        return [rate / power * x[0] ** (1 - power)]

    def reserve(t, x):
        return 1 - surface * c * x[0] / (metal * q)
    reserve.terminal = True
    run = solve_ivp(growth, (0, 1e6), [1e-4], events=reserve,
                    rtol=1e-9, atol=1e-12)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0]


# Main result: integration on measured shapes against the closed formula
wide = rectangle(1e6 * size, size)
wire = circle(size)
t_foil, t_wire = lifetime(*wide), lifetime(*wire)
formula_foil = (eps * size / 2) ** 2 / K
formula_wire = (eps * size / 4) ** 2 / K
assert abs(t_foil / formula_foil - 1) < 1e-4
assert abs(t_wire / formula_wire - 1) < 1e-4
ratio = t_wire / t_foil
assert abs(ratio - 0.25) < 1e-4
ratio_double = lifetime(*circle(2 * size)) / t_foil
assert abs(ratio_double - 1) < 1e-4

# Other growth laws: the ratio must follow 2^(-power)
law_ratio = {}
for power in (1.0, 3.0, 1 / slow_exponent):
    law_ratio[power] = lifetime(*wire, power) / lifetime(*wide, power)
    # The small starting thickness matters most for linear growth
    assert abs(law_ratio[power] - 2 ** -power) < 1e-4


# Cylindrical scale, with or without shrinkage of the metal.
# Shrinkage is taken at fixed wire length and fixed foil face area, and each
# Al atom lost is assumed to remove the mean atomic volume of the alloy.
def shell_time(loss):
    radius = size / 2

    def time_per_fraction(x):
        inner = radius * np.sqrt(1 - loss * x)
        outer = np.sqrt(inner ** 2 + eps * radius ** 2 * x)
        resistance = quad(lambda r: 1 / r, inner, outer)[0]
        return eps * radius ** 2 / K * resistance
    return quad(time_per_fraction, 0, 1)[0]


moles_per_gram = (w_start / mass_al + w_chromium / mass_cr
                  + (1 - w_start - w_chromium) / mass_fe)
atomic_volume = 1 / (moles_per_gram * alloy_density)
beta = q / mass_al * atomic_volume
curved = shell_time(0.0) / formula_wire
curved_shrunk = shell_time(beta) / formula_wire
closed = (size / 2) ** 2 / (2 * K) * ((1 + eps) * np.log(1 + eps) - eps)
assert abs(shell_time(0.0) / closed - 1) < 1e-8
# First-order estimates: tolerance covers the neglected second order
assert abs(curved - (1 - eps / 3)) < 0.01
assert abs(curved_shrunk - (1 - eps / 3 + 2 * beta / 3)) < 0.01


# Aluminium diffusion in the metal; shape 0 = foil, shape 1 = wire
def surface_exhaustion(shape, diffusivity, cells=200, steps=400):
    """Time when the surface reaches the threshold, and mean Al left.
    Marching in sqrt(t) removes the initial flux singularity."""
    half = size / 2
    faces = np.linspace(0, half, cells + 1)
    h = faces[1]
    volume = np.diff(faces ** (shape + 1)) / (shape + 1)
    link = faces[1:-1] ** shape / h
    root_end = eps * half / (shape + 1) / np.sqrt(K)
    step = root_end / steps
    u = np.ones(cells)
    previous = 1.0
    for k in range(1, steps + 1):
        root = k * step
        g = 2 * root * step * diffusivity * link
        band = np.zeros((3, cells))
        band[0, 1:] = -g
        band[2, :-1] = -g
        band[1] = volume
        band[1, :-1] += g
        band[1, 1:] += g
        rhs = volume * u
        rhs[-1] -= half ** shape * np.sqrt(K) / eps * step
        u = solve_banded((1, 1), band, rhs)
        flux = np.sqrt(K) / (2 * root * eps)
        surface = u[-1] - flux * h / (2 * diffusivity)
        if surface <= 0:
            root -= step * surface / (surface - previous)
            return root ** 2, 1 - root / root_end
        previous = surface
    raise AssertionError("surface threshold was not reached")


td_foil, lag_foil = surface_exhaustion(0, D)
td_wire, lag_wire = surface_exhaustion(1, D)
assert abs(lag_foil / (K / (6 * D * eps ** 2)) - 1) < 0.05
assert abs(lag_wire / (K / (4 * D * eps ** 2)) - 1) < 0.05
ratio_diffusion = td_wire / td_foil
assert abs(ratio_diffusion - 0.25) < 0.0025
slow_foil = surface_exhaustion(0, D / slow_factor)[0]
slow_wire = surface_exhaustion(1, D / slow_factor)[0]
ratio_slow = slow_wire / slow_foil
assert ratio_slow < 0.245

# Edges, ends and a temperature difference
edge_factor = lifetime(*rectangle(foil_width, size)) / t_foil
assert abs(edge_factor - (1 + size / foil_width) ** -2) < 1e-4
area, perimeter = wire
end_factor = lifetime(area * wire_length,
                      perimeter * wire_length + 2 * area) / t_wire
assert abs(end_factor - (1 + size / (2 * wire_length)) ** -2) < 1e-4
k_ev = Boltzmann / elementary_charge
speedup = np.exp(activation_ev / k_ev
                 * (1 / temperature - 1 / (temperature + hotter_by)))
ratio_hot = lifetime(*wire, 2.0, K * speedup) / t_foil
assert abs(ratio_hot * speedup - 0.25) < 1e-4


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Inputs (rough typical values)")
show("foil thickness = wire diameter", size, "um")
show("temperature", temperature, "K")
show("parabolic constant K", K, "um^2/h")
show("Al diffusivity in metal D", D, "um^2/h")
show("alloy density", alloy_density, "g/cm^3")
show("alumina density", oxide_density, "g/cm^3")
show("initial Al mass content", 100 * w_start, "%")
show("threshold Al mass content", 100 * w_end, "%")
show("Cr mass content", 100 * w_chromium, "%")
show("molar mass Al", mass_al, "g/mol", 5)
show("molar mass O", mass_o, "g/mol", 5)
show("molar mass Cr", mass_cr, "g/mol", 5)
show("molar mass Fe", mass_fe, "g/mol", 5)
print("Main result")
show("usable Al per metal volume q", q, "g/cm^3")
show("Al per oxide volume c", c, "g/cm^3")
show("eps = q/c", eps)
show("V/S foil", wide[0] / wide[1], "um")
show("V/S wire", wire[0] / wire[1], "um")
show("final scale on foil", eps * wide[0] / wide[1], "um")
show("final scale on wire", eps * wire[0] / wire[1], "um")
show("foil lifetime", t_foil, "h")
show("foil lifetime", t_foil / 24, "days", 3)
show("wire lifetime", t_wire, "h")
show("wire lifetime", t_wire / 24, "days", 3)
show("ratio wire/foil", ratio)
show("ratio for wire of doubled diameter", ratio_double)
print("Neglected effects")
show("ratio, linear growth", law_ratio[1.0])
show("ratio, cubic growth", law_ratio[3.0])
show("slower growth exponent", slow_exponent)
show("ratio, slower growth exponent", law_ratio[1 / slow_exponent])
show("molar volume of alloy atoms", atomic_volume, "cm^3/mol")
show("metal volume fraction lost beta", beta)
show("wire time factor, curved scale", curved)
show("wire time factor, curved and shrinking", curved_shrunk)
show("ratio, curved and shrinking", ratio * curved_shrunk)
show("usable Al left at end, foil", 100 * lag_foil, "%", 2)
show("usable Al left at end, wire", 100 * lag_wire, "%", 2)
show("ratio, finite D", ratio_diffusion)
show("D reduced by factor", slow_factor)
show("ratio, reduced D", ratio_slow, "", 3)
show("foil width", foil_width / 1000, "mm")
show("foil time factor, edges", edge_factor)
show("wire length", wire_length / 1000, "mm")
show("wire time factor, ends", end_factor)
show("activation energy of K", activation_ev, "eV")
show("wire hotter by", hotter_by, "K")
show("K increase factor in hotter wire", speedup)
show("ratio, hotter wire", ratio_hot)
print("every check passed")
```

Output:

```
Inputs (rough typical values)
foil thickness = wire diameter: 50 um
temperature: 1373 K
parabolic constant K: 0.04 um^2/h
Al diffusivity in metal D: 360 um^2/h
alloy density: 7.2 g/cm^3
alumina density: 3.97 g/cm^3
initial Al mass content: 5 %
threshold Al mass content: 1 %
Cr mass content: 20 %
molar mass Al: 26.982 g/mol
molar mass O: 15.999 g/mol
molar mass Cr: 51.996 g/mol
molar mass Fe: 55.845 g/mol
Main result
usable Al per metal volume q: 0.2909 g/cm^3
Al per oxide volume c: 2.101 g/cm^3
eps = q/c: 0.1385
V/S foil: 25 um
V/S wire: 12.5 um
final scale on foil: 3.461 um
final scale on wire: 1.731 um
foil lifetime: 299.5 h
foil lifetime: 12.5 days
wire lifetime: 74.88 h
wire lifetime: 3.12 days
ratio wire/foil: 0.25
ratio for wire of doubled diameter: 1
Neglected effects
ratio, linear growth: 0.5
ratio, cubic growth: 0.125
slower growth exponent: 0.4
ratio, slower growth exponent: 0.1768
molar volume of alloy atoms: 7.26 cm^3/mol
metal volume fraction lost beta: 0.07828
wire time factor, curved scale: 0.9568
wire time factor, curved and shrinking: 1.007
ratio, curved and shrinking: 0.2517
usable Al left at end, foil: 0.097 %
usable Al left at end, wire: 0.15 %
ratio, finite D: 0.2498
D reduced by factor: 50
ratio, reduced D: 0.234
foil width: 5 mm
foil time factor, edges: 0.9803
wire length: 50 mm
wire time factor, ends: 0.999
activation energy of K: 4 eV
wire hotter by: 10 K
K increase factor in hotter wire: 1.277
ratio, hotter wire: 0.1958
every check passed
```
